# Finite-time runaway in pulsed-laser heating and what removes it: verification in Python

```python
"""Thermal runaway of a laser-heated solid whose absorption grows with temperature.

Result under test: with alpha(T) = alpha0*exp((T-T0)/TR), constant transmitted
intensity Is and no conduction, the surface follows
    T = T0 - TR*ln(1 - t/t_run),   t_run = C*TR/(alpha0*Is),
and the rise theta = (T-T0)/TR at depth z follows
    E1(theta) = E1(theta_surface) + alpha0*z   (E1: exponential integral).
Melting, mixing over a finite layer, or conduction removes the divergence.
C: heat capacity per volume, k: conductivity, L: latent heat per volume.
Simulation units: nm, ps, K; carrier density in nm^-3 (1 nm^-3 = 1e21 cm^-3).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1

# Rough typical values for silicon at 532 nm
T0, TM, TR = 300.0, 1685.0, 430.0       # K
ALPHA0_CM = 1.0e4                       # 1/cm at T0
C = 2.0                                 # J/(cm3 K)
LATENT = 4200.0                         # J/cm3
REFL, INTENSITY = 0.37, 2.0e9           # -, W/cm2
K_HOT, K_COLD = 0.3, 1.5                # W/(cm K)
ALPHA_LIQ_CM, REFL_LIQ = 1.0e6, 0.70    # liquid: 1/cm, -
WAVELENGTH = 532e-9                     # m
GAP_EV = 1.1                            # eV
AUGER_CM = 4.0e-31                      # cm6/s
TAU_MIN = 6.0                           # ps, shortest recombination time
SIGMA_CM = 1.2e-18                      # cm2 at 300 K, proportional to T
D_PAIR_CM = 10.0                        # cm2/s, ambipolar diffusion

Is = (1 - REFL) * INTENSITY             # W/cm2
alpha0 = ALPHA0_CM * 1e-7               # 1/nm
q = Is * 1e-5 / C                       # K nm/ps
t_run = TR / (alpha0 * q)               # ps
theta_m = (TM - T0) / TR
t_melt = t_run * (1 - np.exp(-theta_m))
alpha_m = alpha0 * np.exp(theta_m)
photon_J = const.h * const.c / WAVELENGTH
photon_K = photon_J * 1e21 / C          # K per (pair/nm3)
gap_K = GAP_EV * const.e * 1e21 / C
auger = AUGER_CM * 1e30                 # nm6/ps
sigma = SIGMA_CM * 1e14                 # nm2


def alpha(T):
    return alpha0 * np.exp(np.minimum((T - T0) / TR, 60.0))


def make_grid(first, growth, depth=10000.0):
    count = int(np.ceil(np.log(1 + depth*(growth-1)/first)/np.log(growth)))
    return first * growth ** np.arange(count)


def simulate(w, t_end, k=0.0, pairs=False, d_pair=0.0, absorb=alpha,
             stop=False):
    """Finite-volume heating; returns final time, temperatures, pair density."""
    n = len(w)
    spacing = 0.5 * (w[1:] + w[:-1])

    def spread(f, D):
        flux = np.zeros(n + 1)
        flux[1:-1] = -D * np.diff(f) / spacing
        return -np.diff(flux) / w

    D = 100.0 * k / C                   # nm2/ps

    def rhs(t, y):
        T = y[:n]
        band = absorb(T)
        total = band
        if pairs:
            N = np.maximum(y[n:], 0.0)
            total = band + sigma * N * T / 300.0
        opt = total * w
        entering = np.exp(-(np.cumsum(opt) - opt))
        heat = q * entering * (-np.expm1(-opt)) / w
        dT = heat + (spread(T, D) if D > 0 else 0.0)
        if not pairs:
            return dT
        born = heat * band / total / photon_K
        lost = auger * N**3 / (1 + TAU_MIN * auger * N**2)
        dN = born - lost + (spread(N, d_pair) if d_pair > 0 else 0.0)
        return np.concatenate([dT + gap_K * (lost - born), dN])

    y0 = np.full(n, T0)
    tol = np.full(n, 1e-3)
    if pairs:
        y0 = np.concatenate([y0, np.zeros(n)])
        tol = np.concatenate([tol, np.full(n, 1e-6)])

    def reached(t, y):
        return y[0] - TM
    reached.terminal = True
    sol = solve_ivp(rhs, (0, t_end), y0, rtol=1e-6, atol=tol,
                    events=reached if stop else None)
    assert sol.success
    if stop:
        assert sol.status == 1, "melting point not reached"
    y = sol.y[:, -1]
    return sol.t[-1], y[:n], y[n:]


def rise(zeta, tau):
    """Reduced temperature rise from the derived implicit profile."""
    target = zeta + (exp1(-np.log(1 - tau)) if tau < 1 else 0.0)
    return np.exp(brentq(lambda s: exp1(np.exp(s)) - target,
                         -60.0, np.log(600.0), xtol=1e-13))


# Surface law: direct integration, and the convergent time integral
times = t_run * np.array([0.2, 0.5, 0.9, 0.99])
ode = solve_ivp(lambda t, T: alpha(T) * q, (0, times[-1]), [T0],
                t_eval=times, rtol=1e-10, atol=1e-8)
assert np.allclose(ode.y[0], T0 - TR*np.log(1 - times/t_run), atol=0.01)
time_integral = quad(lambda T: 1/(q*alpha(T)), T0, T0 + 40*TR, limit=200)[0]
assert abs(time_integral / t_run - 1) < 1e-8

# Depth profile and light intensity against the simulated heating
w = make_grid(1.0, 1.02)
_, T_sim, _ = simulate(w, t_melt)
edges = np.cumsum(w) - w
centres = edges + w / 2
tau_m = t_melt / t_run
T_formula = T0 + TR*np.array([rise(alpha0*z, tau_m) for z in centres])
profile_error = np.max(np.abs(T_sim - T_formula))
assert profile_error < 4.0              # K, finite cell width
opt = alpha(T_sim) * w
J_sim = np.exp(-(np.cumsum(opt) - opt))
J_formula = np.array([rise(alpha0*z, tau_m) for z in edges]) / theta_m
light_error = np.max(np.abs(J_sim - J_formula))
assert light_error < 0.005

# Finite total energy and finite layer mean at the runaway time
energy = (quad(lambda x: rise(x, 1.0), 0, 1, limit=200)[0]
          + quad(lambda x: rise(x, 1.0), 1, 30, limit=200)[0])
assert abs(energy - 1) < 1e-5
layer = 30.0                            # nm
x0 = alpha0 * layer
mean_formula = np.exp(-rise(x0, 1.0)) / x0
mean_quad = quad(lambda x: rise(x, 1.0), 0, x0, limit=200)[0] / x0
assert abs(mean_formula / mean_quad - 1) < 1e-5

# Well-mixed layer: finite at and after the runaway time, with capped rate
mixed = solve_ivp(lambda s, th: -np.expm1(-x0*np.exp(np.minimum(th, 60)))/x0,
                  (0, 1.5), [0.0], t_eval=[1.0, 1.5], rtol=1e-9, atol=1e-10)
T_mixed = T0 + TR * mixed.y[0]
mixed_rate = -np.expm1(-x0*np.exp(mixed.y[0, -1])) * q / layer
assert np.all(mixed.y[0] < mixed.t / x0)
assert abs(mixed_rate / (q/layer) - 1) < 0.01

# Latent heat holds the surface temperature
t_latent = LATENT / C / (alpha_m * q)
H_end = (TM - T0) + LATENT / C          # enthalpy divided by C, K


def melted(t, H):
    return H[0] - H_end


melted.terminal = True
enthalpy = solve_ivp(lambda t, H: alpha(np.minimum(T0 + H, TM))*q,
                     (0, 3*t_run), [0.0], events=melted,
                     max_step=t_run/500, rtol=1e-8, atol=1e-6)
assert abs(enthalpy.t_events[0][0] / (t_melt + t_latent) - 1) < 1e-4
liquid_rate = ALPHA_LIQ_CM*(1 - REFL_LIQ)*INTENSITY*1e-12/C
t_latent_liq = LATENT / C / liquid_rate

# Conduction bound: attained by an opaque surface, obeyed by the runaway solid
t_late = 1.5 * t_run
bound = 2*Is*np.sqrt(t_late*1e-12/(np.pi*K_HOT*C))
fine, coarse = make_grid(1.0, 1.03), make_grid(2.0, 1.03)
_, T_opaque, _ = simulate(fine, t_late, K_HOT,
                          absorb=lambda T: np.full_like(T, 1e3))
assert abs((T_opaque[0]-T0)/bound - 1) < 0.02  # mean of a 1 nm cell
_, T_fine, _ = simulate(fine, t_late, K_HOT)
_, T_coarse, _ = simulate(coarse, t_late, K_HOT)
assert T_fine[0] - T0 < bound
assert abs(T_coarse[0]/T_fine[0] - 1) < 0.05   # means of 1 and 2 nm cells

# Neglected effects
t_hot, _, _ = simulate(coarse, 5*t_run, K_HOT, stop=True)
t_cold, _, _ = simulate(coarse, 5*t_run, K_COLD, stop=True)
assert t_melt < t_hot < t_cold
t_var = quad(lambda T: (1.7 + 5e-4*(T-T0)) * 1e12 /
             (ALPHA0_CM*np.exp((T-T0)/TR) *
              (1 - REFL - 5e-5*(T-T0))*INTENSITY), T0, TM)[0]
wide = make_grid(5.0, 1.04)
t_check, _, _ = simulate(wide, 5*t_run, stop=True)
assert abs(t_check/t_melt - 1) < 0.02
t_pair, _, N_pair = simulate(wide, 5*t_run, pairs=True, stop=True)
t_spread, _, N_spread = simulate(wide, 5*t_run, pairs=True,
                                 d_pair=100*D_PAIR_CM, stop=True)
t_all, _, N_all = simulate(wide, 5*t_run, K_HOT, pairs=True,
                           d_pair=100*D_PAIR_CM, stop=True)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Start temperature T0", T0, "K")
show("Melting temperature Tm", TM, "K")
show("Absorption temperature scale TR", TR, "K")
show("Absorption coefficient at T0", ALPHA0_CM, "1/cm")
show("Heat capacity C", C, "J/(cm3 K)")
show("Latent heat L", LATENT, "J/cm3")
show("Reflectivity of solid", REFL, "")
show("Incident intensity", INTENSITY/1e9, "GW/cm2")
show("Transmitted intensity Is", Is/1e9, "GW/cm2")
show("Runaway time t*", t_run, "ps")
show("Absorbed fluence at t*", Is*t_run*1e-9, "mJ/cm2")
show("Incident fluence at t*", INTENSITY*t_run*1e-9, "mJ/cm2")
show("Reduced melting rise (Tm-T0)/TR", theta_m, "")
show("Melting starts", t_melt, "ps")
show("Melting start / t*", tau_m, "")
show("Absorption depth at T0", 1/alpha0, "nm")
show("Absorption depth at Tm, solid", 1/alpha_m, "nm")
show("Surface heating rate at T0", alpha0*q, "K/ps")
show("Surface heating rate at Tm, solid", alpha_m*q, "K/ps")
show("Latent-heat time, solid absorption", t_latent, "ps")
show("Latent-heat time, liquid absorption", t_latent_liq, "ps")
show("Liquid absorption coefficient, input", ALPHA_LIQ_CM, "1/cm")
show("Liquid reflectivity, input", REFL_LIQ, "")
show("Liquid surface heating rate, same C, no conduction", liquid_rate, "K/ps")
show("Largest profile error in test", profile_error, "K", 2)
show("Largest intensity-fraction error in test", light_error, "", 2)
show("Reduced total energy at t*, quadrature", energy, "", 7)
show("No melting: T at 100 nm at t*", T0+TR*rise(alpha0*100, 1), "K")
show("No melting: depth hotter than Tm at t*", exp1(theta_m)/alpha0, "nm")
for label, tau in (("melting start", tau_m), ("0.999999 t*", 0.999999)):
    fraction = rise(alpha0*100, tau) / (-np.log(1-tau))
    show(f"Light fraction reaching 100 nm at {label}", fraction, "", 3)
show("Light fraction reaching 100 nm at start", np.exp(-alpha0*100), "", 3)
show("Layer thickness for averages", layer, "nm")
show("Unmixed layer mean T at t*, no melting", T0+TR*mean_formula, "K")
show("Mixed layer T at t*, no melting", T_mixed[0], "K")
show("Mixed layer T at 1.5 t*, no melting", T_mixed[1], "K")
show("Mixed layer T where alpha*d = 1", T0-TR*np.log(x0), "K")
show("Mixed layer heating-rate cap", q/layer, "K/ps")
show("Hot conductivity, input", K_HOT, "W/(cm K)")
show("Cold conductivity, input", K_COLD, "W/(cm K)")
show("Diffusion length sqrt(D t*), hot", np.sqrt(100*K_HOT/C*t_run), "nm")
show("Conduction bound on rise at 1.5 t*", bound, "K")
show("Opaque solid top-cell rise at 1.5 t*, simulated", T_opaque[0]-T0, "K")
show("Runaway solid top-cell rise at 1.5 t*, no melting", T_fine[0]-T0, "K")
show("Melting start with hot conductivity", t_hot, "ps")
show("Melting start with cold conductivity", t_cold, "ps")
show("Melting start with linear C(T) and R(T)", t_var, "ps")
show("Photon energy", photon_J/const.e, "eV")
show("Auger coefficient, input", AUGER_CM, "cm6/s")
show("Shortest recombination time, input", TAU_MIN, "ps")
show("Free-carrier cross-section at 300 K, input", SIGMA_CM, "cm2")
show("Pair diffusion coefficient, input", D_PAIR_CM, "cm2/s")
show("Melting start, pairs without diffusion", t_pair, "ps")
show("Pair density then", N_pair[0]*1e21, "1/cm3", 2)
show("Melting start, pairs with diffusion", t_spread, "ps")
show("Pair density then", N_spread[0]*1e21, "1/cm3", 2)
show("Melting start, diffusing pairs + hot conduction", t_all, "ps")
print("tests ok")
```

Output:

```
Start temperature T0: 300 K
Melting temperature Tm: 1685 K
Absorption temperature scale TR: 430 K
Absorption coefficient at T0: 1e+04 1/cm
Heat capacity C: 2 J/(cm3 K)
Latent heat L: 4200 J/cm3
Reflectivity of solid: 0.37 
Incident intensity: 2 GW/cm2
Transmitted intensity Is: 1.26 GW/cm2
Runaway time t*: 68.25 ps
Absorbed fluence at t*: 86 mJ/cm2
Incident fluence at t*: 136.5 mJ/cm2
Reduced melting rise (Tm-T0)/TR: 3.221 
Melting starts: 65.53 ps
Melting start / t*: 0.9601 
Absorption depth at T0: 1000 nm
Absorption depth at Tm, solid: 39.92 nm
Surface heating rate at T0: 6.3 K/ps
Surface heating rate at Tm, solid: 157.8 K/ps
Latent-heat time, solid absorption: 13.31 ps
Latent-heat time, liquid absorption: 7 ps
Liquid absorption coefficient, input: 1e+06 1/cm
Liquid reflectivity, input: 0.7 
Liquid surface heating rate, same C, no conduction: 300 K/ps
Largest profile error in test: 0.05 K
Largest intensity-fraction error in test: 4.7e-05 
Reduced total energy at t*, quadrature: 1 
No melting: T at 100 nm at t*: 945.1 K
No melting: depth hotter than Tm at t*: 9.87 nm
Light fraction reaching 100 nm at melting start: 0.446 
Light fraction reaching 100 nm at 0.999999 t*: 0.109 
Light fraction reaching 100 nm at start: 0.905 
Layer thickness for averages: 30 nm
Unmixed layer mean T at t*, no melting: 1653 K
Mixed layer T at t*, no melting: 1612 K
Mixed layer T at 1.5 t*, no melting: 8493 K
Mixed layer T where alpha*d = 1: 1808 K
Mixed layer heating-rate cap: 210 K/ps
Hot conductivity, input: 0.3 W/(cm K)
Cold conductivity, input: 1.5 W/(cm K)
Diffusion length sqrt(D t*), hot: 32 nm
Conduction bound on rise at 1.5 t*: 1.857e+04 K
Opaque solid top-cell rise at 1.5 t*, simulated: 1.837e+04 K
Runaway solid top-cell rise at 1.5 t*, no melting: 1.131e+04 K
Melting start with hot conductivity: 69.1 ps
Melting start with cold conductivity: 73.82 ps
Melting start with linear C(T) and R(T): 63.87 ps
Photon energy: 2.331 eV
Auger coefficient, input: 4e-31 cm6/s
Shortest recombination time, input: 6 ps
Free-carrier cross-section at 300 K, input: 1.2e-18 cm2
Pair diffusion coefficient, input: 10 cm2/s
Melting start, pairs without diffusion: 72.88 ps
Pair density then: 2.5e+21 1/cm3
Melting start, pairs with diffusion: 78.77 ps
Pair density then: 1.4e+21 1/cm3
Melting start, diffusing pairs + hot conduction: 81.21 ps
tests ok
```
